# Why a valley between two growing slopes moves sideways: test program

```python
"""
Result under test: for h_t = V0*(h_x)^2 a valley with slope mL on its left and
mR on its right (mL < 0 < mR) moves with velocity c = -V0*(mL + mR).
The sharp valley is the limit nu -> 0 of h_t = V0*(h_x)^2 + nu*h_xx.
h: height (nm), x: lateral position (nm), t: time (s), V0: coefficient (nm/s),
nu: smoothing coefficient (nm^2/s), v: growth rate along the normal (nm/s).
Negative velocity means motion to the left.
"""
import numpy as np
import sympy as sp
from scipy.special import logsumexp

mL, mR = -0.1, 0.3
v = 2.0
V0 = v / 2
nu = 2.0
eps = 0.01


def quadratic_law(s):
    return V0 * s**2


def isotropic_law(s):
    """Vertical rate of growth along the normal, less that of a flat surface."""
    return v * (np.sqrt(1 + s**2) - 1)


def anisotropic_law(e):
    def law(s):
        normal_rate = v * (1 + e * (np.cos(4 * np.arctan(s)) - 1))
        return normal_rate * np.sqrt(1 + s**2) - v
    return law


def corner_velocity(law):
    """Velocity of the intersection of two planes growing by the given law."""
    return -(law(mR) - law(mL)) / (mR - mL)


def simulate(law, t_first=300.0, t_last=500.0, dx=0.5, dt=0.04):
    """Integrate h_t = law(h_x) + nu*h_xx from a sharp valley at x = 0."""
    x = np.arange(-400, 401) * dx
    h = np.maximum(mL * x, mR * x)
    centres = 0.5 * (x[1:] + x[:-1])
    n_first, n_last = round(t_first / dt), round(t_last / dt)
    records = []
    for n in range(1, n_last + 1):
        slope = (h[2:] - h[:-2]) / (2 * dx)
        curvature = (h[2:] - 2 * h[1:-1] + h[:-2]) / dx**2
        h[1:-1] += dt * (law(slope) + nu * curvature)
        h[0] += dt * law(mL)
        h[-1] += dt * law(mR)
        if n in (n_first, n_last):
            local_slope = np.diff(h) / dx
            position = np.interp((mL + mR) / 2, local_slope, centres)
            records.append((position, h.min()))
    (x1, h1), (x2, h2) = records
    span = t_last - t_first
    return (x2 - x1) / span, (h2 - h1) / span, x2, centres, local_slope


# Velocity, rise and rounded shape from direct integration
c = -V0 * (mL + mR)
rise = -V0 * mL * mR
length = 2 * nu / (V0 * (mR - mL))
c_sim, rise_sim, x_end, centres, slope_end = simulate(quadratic_law)
assert abs(c_sim - c) < 5e-4
assert abs(rise_sim - rise) < 2e-4
tanh_slope = (mL + mR) / 2 + (mR - mL) / 2 * np.tanh(
    (centres - c * 500.0) / length)
shape_error = np.max(np.abs(slope_end - tanh_slope))
assert shape_error < 2e-3  # grid and time-step error, slope jump is 0.4

# Two exponentials give an exact solution of the smoothed equation
X, T, a, b = sp.symbols("X T a b", real=True)
N, A = sp.symbols("N A", positive=True)
W = sum(sp.exp(A * (m * X + A * m**2 * T) / N) for m in (a, b))
H = N / A * sp.log(W)
residual = sp.diff(H, T) - A * sp.diff(H, X)**2 - N * sp.diff(H, X, 2)
assert sp.simplify(residual) == 0

# Heat-kernel quadrature: smoothed height lies just above the higher plane
t_bound = 100.0
y = np.linspace(-400, 400, 40001)
dy = y[1] - y[0]
initial = np.maximum(mL * y, mR * y)
bound_rows = []
for smoothing in (2.0, 0.5, 0.1):
    excesses = []
    for x in np.linspace(-80, 40, 25):
        exponent = (V0 * initial / smoothing
                    - (x - y)**2 / (4 * smoothing * t_bound))
        log_W = (logsumexp(exponent) + np.log(dy)
                 - 0.5 * np.log(4 * np.pi * smoothing * t_bound))
        planes = [m * x + V0 * m**2 * t_bound for m in (mL, mR)]
        excesses.append(smoothing / V0 * log_W - max(planes))
    limit = smoothing / V0 * np.log(2)
    assert min(excesses) > -1e-5  # quadrature error at the kink
    assert max(excesses) < limit + 1e-5
    bound_rows.append((smoothing, max(excesses), limit))

# A spurious solution from the same initial valley
false_slopes = np.array([mL, 0.5, -0.3, mR])
false_speeds = -V0 * (false_slopes[:-1] + false_slopes[1:])
assert np.all(np.diff(false_speeds) > 0)


def false_height(x, t):
    height = mL * x + V0 * mL**2 * t
    for jump, speed in zip(np.diff(false_slopes), false_speeds):
        height += jump * max(x - speed * t, 0.0)
    return height


for x in (-50.0, -30.0, -10.0, 10.0):
    d = 0.01
    h_t = (false_height(x, 100 + d) - false_height(x, 100 - d)) / (2 * d)
    h_x = (false_height(x + d, 100) - false_height(x - d, 100)) / (2 * d)
    assert abs(h_t - V0 * h_x**2) < 1e-9
    assert abs(false_height(x, 0.0) - max(mL * x, mR * x)) < 1e-12
false_top = false_height(c * 100, 100.0)
true_bottom = rise * 100
assert false_top > true_bottom + 1

# Neglected effects: higher powers of slope and anisotropic growth rate
cases = [("full isotropic law", isotropic_law),
         ("anisotropy +0.01", anisotropic_law(eps)),
         ("anisotropy -0.01", anisotropic_law(-eps))]
s_grid = np.linspace(mL, mR, 401)
case_rows = []
for name, law in cases:
    assert np.all(np.diff(law(s_grid), 2) > 0)  # convex: one corner persists
    predicted = corner_velocity(law)
    measured = simulate(law)[0]
    assert abs(predicted - measured) < 5e-4
    case_rows.append((name, predicted, measured))
d = 1e-3
law = anisotropic_law(eps)
coefficient = (law(d) - 2 * law(0.0) + law(-d)) / (2 * d**2)
assert abs(coefficient / V0 - (1 - 16 * eps)) < 1e-4

print(f"left slope {mL:.1f}, right slope {mR:.1f} (no unit)")
print(f"normal growth rate v = {v:.1f} nm/s = {v*3.6:.1f} um/h")
print(f"coefficient V0 = {V0:.1f} nm/s")
print(f"smoothing nu = {nu:.1f} nm^2/s")
print(f"left plane rises at {quadratic_law(mL):.3f} nm/s")
print(f"right plane rises at {quadratic_law(mR):.3f} nm/s")
print(f"corner velocity, formula: {c:.4f} nm/s = {c*3.6:.3f} um/h")
print(f"corner velocity, integration: {c_sim:.4f} nm/s")
print(f"valley bottom rise, formula: {rise:.4f} nm/s")
print(f"valley bottom rise, integration: {rise_sim:.4f} nm/s")
print(f"corner position at 500 s, formula: {c*500:.2f} nm")
print(f"corner position at 500 s, integration: {x_end:.2f} nm")
print(f"rounding length l = {length:.1f} nm")
print(f"largest slope error of tanh shape: {shape_error:.1e} (no unit)")
print("height above the higher plane at 100 s (largest on 25 points):")
for smoothing, excess, limit in bound_rows:
    print(f"  nu = {smoothing:.1f} nm^2/s: {excess:.4f} nm,"
          f" bound {limit:.4f} nm")
print("spurious solution, slopes:",
      ", ".join(f"{s:.1f}" for s in false_slopes), "(no unit)")
print("spurious solution, corner velocities:",
      ", ".join(f"{s + 0.0:.1f}" for s in np.round(false_speeds, 10)), "nm/s")
print(f"at x = {c*100:.0f} nm, t = 100 s: spurious height"
      f" {false_top:.1f} nm, true height {true_bottom:.1f} nm")
print("corner velocity with neglected effects restored:")
for name, predicted, measured in case_rows:
    print(f"  {name}: formula {predicted:.4f} nm/s,"
          f" integration {measured:.4f} nm/s,"
          f" speed change {100*(predicted/c - 1):+.1f} %")
print(f"quadratic coefficient at anisotropy +{eps:.2f}:"
      f" {coefficient:.3f} nm/s")
print("tests ok")
```

Output:

```
left slope -0.1, right slope 0.3 (no unit)
normal growth rate v = 2.0 nm/s = 7.2 um/h
coefficient V0 = 1.0 nm/s
smoothing nu = 2.0 nm^2/s
left plane rises at 0.010 nm/s
right plane rises at 0.090 nm/s
corner velocity, formula: -0.2000 nm/s = -0.720 um/h
corner velocity, integration: -0.2000 nm/s
valley bottom rise, formula: 0.0300 nm/s
valley bottom rise, integration: 0.0300 nm/s
corner position at 500 s, formula: -100.00 nm
corner position at 500 s, integration: -100.00 nm
rounding length l = 10.0 nm
largest slope error of tanh shape: 7.7e-05 (no unit)
height above the higher plane at 100 s (largest on 25 points):
  nu = 2.0 nm^2/s: 1.3403 nm, bound 1.3863 nm
  nu = 0.5 nm^2/s: 0.3466 nm, bound 0.3466 nm
  nu = 0.1 nm^2/s: 0.0693 nm, bound 0.0693 nm
spurious solution, slopes: -0.1, 0.5, -0.3, 0.3 (no unit)
spurious solution, corner velocities: -0.4, -0.2, 0.0 nm/s
at x = -20 nm, t = 100 s: spurious height 15.0 nm, true height 3.0 nm
corner velocity with neglected effects restored:
  full isotropic law: formula -0.1952 nm/s, integration -0.1952 nm/s, speed change -2.4 %
  anisotropy +0.01: formula -0.1675 nm/s, integration -0.1675 nm/s, speed change -16.2 %
  anisotropy -0.01: formula -0.2229 nm/s, integration -0.2229 nm/s, speed change +11.5 %
quadratic coefficient at anisotropy +0.01: 0.840 nm/s
tests ok
```
